# Kick-Out Diffusion in a Thin Wafer: The Error-Function Profile

## The form fixed by dimensions

A wafer of thickness $d=2L$ takes up a foreign atom A through both faces. Dissolved interstitial atoms A$_i$ move quickly but are few; most of the dissolved element sits on lattice sites as A$_s$. An atom enters a site by ejecting a host atom, the kick-out reaction

$$A_i\rightleftharpoons A_s+I .$$

Each new A$_s$ therefore leaves behind one self-interstitial $I$. If A$_i$ is plentiful, uptake can proceed no faster than self-interstitials escape to the faces.

Let $C(z,t)$ be the concentration of A$_s$ at distance $z$ from the midplane, $C_{eq}$ its solubility, $C_I$ the self-interstitial concentration, $C_I^{eq}$ its equilibrium value and $D_I$ its diffusivity. With A$_i$ at its equilibrium concentration, mass action fixes the product $C_IC=C_I^{eq}C_{eq}$, and escape multiplies $C_I$ by $D_I$. Where $C\ll C_{eq}$, the material thus enters through one constant,

$$K=D_IC_I^{eq}C_{eq}.$$

Count atoms in a unit of their own, N. Then $K$ has the unit N$^2$ cm$^{-4}$ s$^{-1}$, while $C$ has the unit N cm$^{-3}$. Seek $C_m\propto K^at^bL^c$ for the midplane value $C_m$. The unit N requires $2a=1$, the second requires $b=a$, and the centimetre requires $-4a+c=-3$. Hence $a=b=1/2$, $c=-1$, and

$$C(z,t)=\frac{\sqrt{Kt}}{L}\,F(|z|/L).$$

The concentration grows as $\sqrt t$ at every fixed depth, without a change of shape. The symmetry of the two faces makes $F$ even in $z$. What remains is to find $F$:

$$\boxed{\operatorname{erf}\sqrt{\ln\frac{C}{C_m}}=\frac{|z|}{L},\qquad C_m=\frac{2C_{eq}}{d}\sqrt{\pi D^*t},\qquad D^*=\frac{D_IC_I^{eq}}{C_{eq}}}$$

This is an intermediate law. The midplane must have outgrown the initial reaction but still lie far below solubility, and thin layers at the faces are excluded.

## Balances and the reduced equation

The temperature is constant, the wafer has no internal sinks for self-interstitials, and vacancies are left out for now. The faces hold $C_I=C_I^{eq}$ and $C=C_{eq}$. A$_s$ itself does not move. If $R$ is the net forward reaction rate per volume,

$$\frac{\partial C}{\partial t}=R,\qquad
\frac{\partial C_I}{\partial t}=R+D_I\frac{\partial^2C_I}{\partial z^2}.$$

Subtracting the second balance from the first removes $R$:

$$\frac{\partial(C-C_I)}{\partial t}=-D_I\frac{\partial^2C_I}{\partial z^2}. \tag{1}$$

Define $u=C/C_{eq}$ and $\varepsilon=C_I^{eq}/C_{eq}$. Mass action gives $C_I=C_I^{eq}/u$, so $\partial C_I/\partial t=-(C_I^{eq}/u^2)\,\partial u/\partial t$. Insert this in (1) and divide by $C_{eq}$:

$$\left(1+\frac{\varepsilon}{u^2}\right)\frac{\partial u}{\partial t}
=-D^*\frac{\partial^2}{\partial z^2}\frac1u. \tag{2}$$

The term $\varepsilon/u^2$ is the storage of self-interstitials inside the wafer. It is small when $u\gg\sqrt\varepsilon$. Dropping it and using $\partial(1/u)/\partial z=-u^{-2}\,\partial u/\partial z$ gives

$$\frac{\partial u}{\partial t}=-D^*\frac{\partial^2}{\partial z^2}\frac1u
=D^*\frac{\partial}{\partial z}\left(\frac1{u^2}\frac{\partial u}{\partial z}\right). \tag{3}$$

The effective diffusivity $D^*/u^2$ is largest where A$_s$ is scarce. There the self-interstitial supersaturation $C_I/C_I^{eq}=1/u$ is high and drives a strong outflow. This flattens the middle of the wafer and leaves steep rises at the faces.

## Solving for the profile

Put $u=T(t)G(z)$ with $G(0)=1$, so that $T=C_m/C_{eq}$. Equation (3) becomes

$$T'G=-\frac{D^*}{T}\left(\frac1G\right)''.$$

Multiply by $T/G$. The left side then depends on time alone and the right side on position alone, so both equal a constant $\lambda$:

$$TT'=\lambda,\qquad -\frac{D^*}{G}\left(\frac1G\right)''=\lambda .$$

The concentration rises, hence $\lambda>0$. The time equation is $(T^2)'=2\lambda$, and $T(0)=0$ gives $T=\sqrt{2\lambda t}$. With $W=1/G$, the space equation is

$$D^*W''=-\frac{\lambda}{W},\qquad W(0)=1,\quad W'(0)=0. \tag{4}$$

The second condition expresses the symmetry of the wafer. Multiply (4) by $W'$ and recognize both sides as derivatives:

$$\frac{D^*}{2}\left[(W')^2\right]'=-\lambda(\ln W)'.$$

Integration from the midplane, where $W'$ and $\ln W$ both vanish, gives

$$(W')^2=\frac{2\lambda}{D^*}\ln\frac1W .$$

Take $z>0$. Since $C$ rises toward the face, $W$ falls and the negative root applies. Let $W=e^{-s^2}$ with $s\ge0$, so that $s=\sqrt{\ln G}=\sqrt{\ln(C/C_m)}$. Then $W'=-2se^{-s^2}s'$, and the negative root reads

$$-2se^{-s^2}s'=-\sqrt{\frac{2\lambda}{D^*}}\,s .$$

Cancel $-s$ for $z>0$ and integrate from $s=0$ at $z=0$:

$$2\int_0^s e^{-q^2}dq=\sqrt\pi\,\operatorname{erf}(s)
=\sqrt{\frac{2\lambda}{D^*}}\,z. \tag{5}$$

For $C_m\ll C_{eq}$ the ratio $W=C_m/C$ is nearly zero at the face. In the limit $W=0$, $s$ is infinite and $\operatorname{erf}(s)=1$ at $z=L$. Equation (5) then gives

$$2\lambda=\frac{\pi D^*}{L^2},\qquad
\frac{C_m}{C_{eq}}=T=\frac{\sqrt{\pi D^*t}}{L}.$$

Putting this $\lambda$ back into (5) yields $\operatorname{erf}(s)=z/L$, and symmetry replaces $z$ by $|z|$. With $L=d/2$, both boxed results follow.

Substitution confirms the factors. From (5), $s'=(\sqrt\pi/2L)e^{s^2}$, while $W'=-(\sqrt\pi/L)s$. Therefore $W''=-(\pi/2L^2)e^{s^2}=-\pi G/(2L^2)$, and

$$-D^*\frac{\partial^2}{\partial z^2}\frac1u
=-\frac{D^*W''}{T}=\frac{\pi D^*G}{2L^2T}=T'G=\frac{\partial u}{\partial t}.$$

### Two limits of the shape

Near the midplane, $\operatorname{erf}(s)\simeq2s/\sqrt\pi$, so $s^2\simeq\pi z^2/(4L^2)$ and

$$\frac{C}{C_m}\simeq1+\frac{\pi z^2}{4L^2}.$$

The profile has a smooth, flat minimum, although the plotted quantity $\operatorname{erf}(s)$ has a corner there because it measures $|z|$.

Near a face let $\delta=1-|z|/L$. The large-$s$ form $\operatorname{erfc}(s)\simeq e^{-s^2}/(s\sqrt\pi)$ gives $G\simeq1/(\delta s\sqrt\pi)$. To leading logarithmic order $s^2=\ln G\simeq\ln(1/\delta)$, hence

$$\frac{C}{C_m}\simeq\frac{1}{\delta\sqrt{\pi\ln(1/\delta)}} .$$

This divergence cannot continue above $C_{eq}$. Setting $C=C_{eq}$ in the law gives the least thickness of the layer in which it must be discarded:

$$\ell=L\,\operatorname{erfc}\sqrt{\ln(C_{eq}/C_m)}. \tag{6}$$

At the inner edge of this layer the law already gives $C_{eq}$, which the true profile reaches only at the face. The error therefore extends further inside.

## Conditions and corrections

**Start of the anneal.** Initially $C=0$ and $C_I=C_I^{eq}$. Suppose A$_i$ fills the wafer before many self-interstitials leave. The reaction conserves $C-C_I$, so

$$C_{eq}u_0-\frac{C_I^{eq}}{u_0}=-C_I^{eq}
\quad\Longrightarrow\quad u_0^2+\varepsilon u_0-\varepsilon=0 .$$

The positive root is $u_0=[-\varepsilon+\sqrt{\varepsilon^2+4\varepsilon}]/2\simeq\sqrt\varepsilon$. The law therefore requires $\sqrt\varepsilon\ll C_m/C_{eq}\ll1$. Once the separated shape is reached, $T^2$ grows at the constant rate $2\lambda$. An earlier stage then survives as a shift of the time origin, whose relative effect falls as $1/t$.

**Finite supply of A$_i$.** Let $a=C_i/C_i^{eq}$ be the normalized concentration of A$_i$, $D_i$ its diffusivity, and $i=C_I/C_I^{eq}$. The A$_i$ balance is $\partial C_i/\partial t=-R+D_i\,\partial^2C_i/\partial z^2$. Add it to the self-interstitial balance; $R$ cancels. If the small stored amounts of both mobile species change slowly,

$$\frac{\partial^2}{\partial z^2}\left(D_iC_i^{eq}a+D_IC_I^{eq}i\right)=0 .$$

A symmetric function with zero second derivative is constant, and at the faces $a=i=1$. Thus

$$1-a=\rho(i-1),\qquad \rho=\frac{D_IC_I^{eq}}{D_iC_i^{eq}}. \tag{7}$$

Mass action is now $u=a/i=(1+\rho)/i-\rho$, or $i=(1+\rho)/(u+\rho)$. Equation (1) without storage is $\partial u/\partial t=-D^*\partial^2i/\partial z^2$, which becomes

$$\frac{\partial u}{\partial t}=\frac{\partial}{\partial z}
\left[\frac{(1+\rho)D^*}{(u+\rho)^2}\frac{\partial u}{\partial z}\right]. \tag{8}$$

For $\rho\ll u$ this is the kick-out result. For $\rho\gg1$, since $u\le1$, the diffusivity tends to the constant $D^*/\rho=D_iC_i^{eq}/C_{eq}$: the supply of A$_i$ is now limiting, and the erf plot is no longer straight. The boxed law thus has a further condition, $\rho\ll C_m/C_{eq}$. For small $\rho$, $u+\rho$ obeys (3) up to the factor $1+\rho$, so at late times the midplane value of $u$ is lowered by about $\rho$.

**Vacancies.** The reaction A$_i+V\rightleftharpoons$ A$_s$ can also fill sites. With A$_i$ at equilibrium, mass action gives $C_V=C_V^{eq}u$. If vacancy storage is small, vacancy inflow adds $D_VC_V^{eq}\,\partial^2u/\partial z^2$ to $\partial C/\partial t$. The effective diffusivity becomes

$$D^*\left(\frac1{u^2}+r\right),\qquad
r=\frac{D_VC_V^{eq}}{D_IC_I^{eq}} .$$

The relative importance of this channel is $ru^2$, which is small in the dilute middle and largest near the faces.

**Dislocations.** Treat the dislocations as sinks spread uniformly through the wafer, with strength $k^2$. They remove self-interstitials at the rate $D_Ik^2(C_I-C_I^{eq})$. They add $D^*k^2(1/u-1)$ to the right side of (3). At the midplane the outflow term in the law is $\pi D^*/(2L^2u)$, so for $u\ll1$ the ratio of the two is $2k^2L^2/\pi$. Sinks are a correction for $k^2L^2\ll1$. When $k^2L^2$ is of order one they compete with the outflow at the midplane; summed over the whole wafer their share is smaller, about a quarter of the removal through the faces at $k^2L^2=1$ after one hour in the example below.

## Using the law

To generate a profile, compute $C_m$ and evaluate

$$C=C_m\exp\left\{\left[\operatorname{erf}^{-1}(|z|/L)\right]^2\right\}$$

at distances from the faces of many times the thickness $\ell$ in (6). In the example below, the law still lies 21% above the solution of (3) with saturated faces at $3\ell$ and 6% above it at $8\ell$. Closer to the faces, do not cap the formula at $C_{eq}$ and treat the result as a solution; solve (3) with $u=1$ at the faces instead. A conservative scheme should difference $1/u$ and refine its mesh toward the faces.

To analyse measured depths, fit the logarithm:

$$\ln C=\ln C_m+\left[\operatorname{erf}^{-1}(|z|/L)\right]^2 .$$

The only unknown is $\ln C_m$, and for equal relative errors its least-squares value is the mean of $\ln C-[\operatorname{erf}^{-1}(|z|/L)]^2$. This is safer than inserting one measured midplane value into the erf plot. Near the midplane $s^2$ is small, and an error $\eta$ in $\ln C_m$ changes it to $s^2-\eta$, which may even be negative.

Squaring the midplane law and replacing $D^*$ by its definition gives

$$D_IC_I^{eq}=\frac{C_m^2d^2}{4\pi C_{eq}t}. \tag{9}$$

The profile yields this product, not $D_I$ and $C_I^{eq}$ separately. A relative error in $C_m$ enters (9) about twice.

## Worked example: a 500 µm wafer

The parameters are rough, round values in the regime of gold in silicon near 1273 K: $C_{eq}=1.0\times10^{16}$ cm$^{-3}$, $C_I^{eq}=1.0\times10^{12}$ cm$^{-3}$ and $D_I=3.0\times10^{-6}$ cm$^2$/s. For interstitial gold, $C_i^{eq}=1.0\times10^{13}$ cm$^{-3}$ and $D_i=1.0\times10^{-4}$ cm$^2$/s. Then

$$D^*=\frac{(3.0\times10^{-6})(1.0\times10^{12})}{1.0\times10^{16}}
=3.0\times10^{-10}\ \mathrm{cm^2/s}.$$

With $L=0.025$ cm and $t=3600$ s,

$$\frac{C_m}{C_{eq}}=\frac{\sqrt{\pi(3.0\times10^{-10})(3600)}}{0.025}=0.0737,$$

so $C_m=7.37\times10^{14}$ cm$^{-3}$. This lies between the initial reaction level $u_0=0.00995$ and one. Neither gap is enormous, so corrections of several per cent are to be expected.

Two numerical solutions show their size. The reduced model solves (3) from uniform $u_0$ with saturated faces. The kinetic model follows all three species, starting without gold and with $C_I=C_I^{eq}$, and uses the finite reaction rate $R=k_r(a-ui)$ with $k_r/C_{eq}=10$ s$^{-1}$. It imposes neither local equilibrium nor unlimited gold supply. The rate constant is chosen fast, above a diffusion-limited estimate $4\pi r_cD_IC_I^{eq}\approx2$ s$^{-1}$ for a capture radius $r_c$ of 5 Å, so that mass action holds closely after one hour; lowering it to $0.01$ s$^{-1}$ changes $C_m$ by only 0.1%. Concentrations after one hour, in $10^{14}$ cm$^{-3}$, are:

| $z/L$ | Law | Reduced | Kinetic | Kinetic erf plot |
|---:|---:|---:|---:|---:|
| 0 | 7.37 | 7.34 | 6.89 | 0 |
| 0.25 | 7.75 | 7.71 | 7.25 | 0.252 |
| 0.50 | 9.25 | 9.15 | 8.67 | 0.503 |
| 0.75 | 14.3 | 13.8 | 13.3 | 0.747 |
| 0.90 | 28.5 | 25.3 | 24.7 | 0.890 |

The last column uses the kinetic model's own $C_m$. Between $z/L=0.1$ and $0.9$ it departs from the straight line by at most 0.010; the reduced model departs by at most 0.016. A constant-diffusivity profile with the law's midplane value departs by 0.47, so the plot distinguishes the two kinds of transport in this example.

Going from the reduced to the kinetic model changes the amplitude but leaves the erf plot nearly straight. The kinetic $C_m$ is 6.5% below the law, whereas the reduced value is 0.4% below it. Starting the reduced model from a much lower level makes the latter gap 0.8%, so the initial level hides part of the finite-face error. The difference between the models comes from finite gold supply, self-interstitial storage and the early filling stage. For supply, $\rho=0.0030$, and lowering $u$ by $\rho$ from 0.0737 is a 4% reduction. Equation (7) can be checked directly: the midplane has $C_I/C_I^{eq}=13.96$, so the predicted A$_i$ deficit is $0.0030\times12.96=3.89\%$, against 3.84% in the kinetic solution.

Storage adds 1.84% to the factor in (2) at the law's midplane value, and more at earlier times. If the separated shape is held fixed, the midplane equation integrates to

$$u_m^2-u_0^2+2\varepsilon\ln(u_m/u_0)=\pi D^*t/L^2 .$$

To first order the logarithm lowers $u_m$ by the fraction $(\varepsilon/u_m^2)\ln(u_m/u_0)\simeq0.0184\times2.0$, or about 4%. These two estimates are rough, and together they exceed the actual shift. Relative to the reduced model, solving (8) from the same start lowers $C_m$ by 3.6%, solving (2) with its storage term lowers it by 2.6%, and keeping both effects lowers it by 5.9%, against 6.2% in the kinetic model.

Inserting the kinetic $C_m$ in (9) returns $D_IC_I^{eq}=2.62\times10^6$ cm$^{-1}$ s$^{-1}$, compared with the input $3.00\times10^6$. The extracted product is 13% low, even though the plot is nearly straight. Straightness alone does not certify the amplitude.

After four hours the kinetic midplane value is $1.41\times10^{15}$ cm$^{-3}$. Its ratio to the one-hour value is 2.04, close to the factor 2 from $\sqrt t$. The law would reach $C_m=C_{eq}$ after 184 h; this marks a complete loss of validity, not a safe upper limit. At one hour, (6) excludes 5.6 µm at each face. The error begins further inside: at $z/L=0.9$, which is 25 µm from the face, the law is already 13% above the reduced solution.

The approach to the law was tested separately with (3), saturated faces and uniform initial $u=0.001$. At times when the law predicts $C_m/C_{eq}=0.10$, 0.03 and 0.01, the largest erf-plot errors over the same depth range are 0.023, 0.005 and 0.001. At the last of these values the numerical $C_m$ is 0.2% above the law, an excess left by the starting level; from $u=10^{-4}$ it is 0.07% below. Thus the finite-face error disappears as the midplane becomes dilute, provided that the starting level is lower still.

Mesh error is negligible on this scale. Going from 100 to 200 cells in the half wafer changes the reduced $C_m$ by 0.0002%; going from 60 to 120 cells changes the kinetic value by 0.0007%.

## Relation to real wafers

Gold in silicon is a known case of kick-out diffusion. The solubility and the product $D_IC_I^{eq}$ are meant as rough magnitudes. The separate values of $D_I$, $C_I^{eq}$, $D_i$ and $C_i^{eq}$ are less certain; they affect the corrections more than the leading law. Real wafers may contain dislocations or gettering layers, which violate the assumption that self-interstitials leave only through equilibrium faces. In the reduced model, with all else fixed, uniformly spread sinks of strength $k^2=100$ cm$^{-2}$ raise $C_m$ by 1.4%. At $k^2=1600$ cm$^{-2}$, where $k^2L^2=1$, the rise is 21%, yet the erf plot stays within 0.04 of the straight line. In this model, sinks can therefore spoil the amplitude without being obvious in the plot. These figures are not predictions for the same numbers of dislocation lines per cm$^2$: 100 lines per cm$^2$ lie about 1 mm apart, twice the wafer thickness, and even 1600 lie 0.25 mm apart. At such spacings the sinks are not uniform, and the uptake varies along the wafer. In the reduced model without sinks, a vacancy channel with $r=1$ raises $C_m$ by 1.3%. Temperature matters more: $C_m\propto\sqrt{D_IC_I^{eq}C_{eq}}$, and a rough activation-energy sum of 6.5 eV for the quantities under the root gives a 12% increase for a furnace error of +5 K. An absolute comparison therefore needs a well-known temperature as well as a straight erf plot. The input values are listed in the numerical output.

## Values computed for the example and the checks

```
Temperature of the parameter regime: 1273 K
Wafer thickness: 500 um
Solubility Ceq: 1.0e+16 cm^-3
Self-interstitial C_I_eq: 1.0e+12 cm^-3
Self-interstitial D_I: 3.0e-06 cm^2/s
Foreign interstitial C_i_eq: 1.0e+13 cm^-3
Foreign interstitial D_i: 1.0e-04 cm^2/s
Anneal times: 1 and 4 h
Dstar: 3.00e-10 cm^2/s
Input D_I*C_I_eq: 3.00e+06 cm^-1 s^-1
Initial reaction level u0: 0.00995 (dimensionless)
Law Cmid/Ceq at 1 h: 0.0737 (dimensionless)
Law Cmid at 1 h: 7.368e+14 cm^-3
Reduced-model Cmid at 1 h: 7.342e+14 cm^-3
Kinetic-model Cmid at 1 h: 6.886e+14 cm^-3
Kinetic-model Cmid at 4 h: 1.407e+15 cm^-3
Kinetic Cmid ratio, 4 h to 1 h: 2.044 (dimensionless)
Profile at 1 h: z/L; z in um; C in cm^-3 (law, reduced, kinetic); erf plot (kinetic)
  0.25; 62.5; 7.752e+14, 7.713e+14, 7.252e+14; 0.2524
  0.50; 125.0; 9.250e+14, 9.149e+14, 8.668e+14; 0.5025
  0.75; 187.5; 1.428e+15, 1.379e+15, 1.325e+15; 0.7473
  0.90; 225.0; 2.850e+15, 2.531e+15, 2.465e+15; 0.8898
Depth from face where law reaches Ceq: 5.59 um
Time at which law Cmid equals Ceq: 184 h
Recovered D_I*C_I_eq from kinetic Cmid: 2.62e+06 cm^-1 s^-1
Erf-plot errors below are maxima for 0.1 <= z/L <= 0.9, dimensionless
Reduced model: 0.0155; kinetic model: 0.0102
Constant diffusivity, same Cmid: 0.4699
Limit test, law Cmid/Ceq 0.01: Cmid/law 1.0019, erf-plot error 0.0014
Limit test, law Cmid/Ceq 0.03: Cmid/law 0.9975, erf-plot error 0.0051
Limit test, law Cmid/Ceq 0.10: Cmid/law 0.9879, erf-plot error 0.0227
Equation residual: 0.0e+00 (relative)
Normalizing integral: 1.772454 (dimensionless)
Mass-action error: 4.3e-06 (relative)
Midplane C_I/C_I_eq: 13.96 (dimensionless)
Supply ratio rho: 0.0030 (dimensionless)
Midplane A_i deficit: 3.84 %, predicted 3.89 %
Interstitial storage term at law Cmid: 1.84 %
Cmid shift, vacancy channel D_V*C_V_eq = D_I*C_I_eq: 1.28 %
Cmid shift, 100 cm^-2 dislocations: 1.38 %
Rough activation-energy sum: 6.5 eV
Cmid shift for furnace error +5 K: 12.3 %
Reduced mesh shift in Cmid, 100 vs 200 cells: 0.0002 %
Kinetic mesh shift in Cmid, 60 vs 120 cells: 0.0007 %
```
